Blasius flow over a heated plate when density times viscosity is constant

**Q:** In a vapour-phase reactor the gas enters near room temperature and meets a wall at about 950 K. Its density falls by a factor of three across the layer. The Blasius equation belongs to a gas of constant density. Why should it have anything to say here?

**A:** Let us see whether the density can be removed from the momentum equation. Take steady, laminar, two-dimensional flow along a flat plate, with x along the plate and y the height above it. The outer stream has uniform speed U, density ρ_e and viscosity μ_e, and ν_e = μ_e/ρ_e. The layer is thin compared with x, the pressure is uniform, and buoyancy is left out. At the wall there is neither slip nor flow through the surface. Subscripts x and y denote partial derivatives. Mass and momentum conservation read

(ρu)_x + (ρv)_y = 0

ρ(u u_x + v u_y) = (μ u_y)_y

These equations keep their form in any coherent system of units, atomic units included.

**Q:** Density sits in both equations and varies in both directions. What do you do with it?

**A:** Measure height by the mass beneath it:

Y(x,y) = ∫₀^y (ρ/ρ_e) dy', so that Y_y = ρ/ρ_e

A layer of hot, thin gas counts for little in Y. Mass conservation is satisfied by a stream function ψ with

ρu = ρ_e ψ_y, ρv = −ρ_e ψ_x|_y

because the mixed derivatives cancel. Now regard ψ as a function of x and Y. Then ψ_y = ψ_Y Y_y = ψ_Y ρ/ρ_e, and the first relation gives

u = ψ_Y

which is the constant-density relation.

**Q:** But Y depends on x through the density, which you do not know. The x-derivative at fixed y must bring in Y_x.

**A:** It does, in two places. For any quantity g,

g_x|_y = g_x|_Y + Y_x g_Y, g_y = (ρ/ρ_e) g_Y

Applied to ψ, the first rule gives ρv = −ρ_e(ψ_x|_Y + Y_x ψ_Y). Insert everything in the convective operator:

ρu g_x|_y + ρv g_y
= ρψ_Y (g_x|_Y + Y_x g_Y) − ρ_e(ψ_x|_Y + Y_x ψ_Y)(ρ/ρ_e) g_Y
= ρ(ψ_Y g_x|_Y − ψ_x|_Y g_Y)

The two terms in Y_x ψ_Y g_Y have opposite signs and cancel. No assumption about the density field was used. From here on, x-derivatives of ψ are taken at fixed Y.

**Q:** The left side still carries a factor ρ, and you have not touched friction.

**A:** Define C = ρμ/(ρ_e μ_e). The shear stress is

μ u_y = μ(ρ/ρ_e) ψ_YY = μ_e C ψ_YY

and one more y-derivative brings another factor ρ/ρ_e:

(μ u_y)_y = (ρ/ρ_e) μ_e (C ψ_YY)_Y = ρ ν_e (C ψ_YY)_Y

Put g = u = ψ_Y in the convective operator and divide both sides by ρ:

ψ_Y ψ_xY − ψ_x ψ_YY = ν_e (C ψ_YY)_Y

The variation of the gas properties now enters through C alone. If ρμ is constant, its value is that of the outer stream, so C = 1 and

ψ_Y ψ_xY − ψ_x ψ_YY = ν_e ψ_YYY

This is the boundary-layer equation of a constant-density fluid. The temperature has dropped out of it.

**Q:** That is a partial differential equation. The Blasius equation is an ordinary one.

**A:** Yes, the density-weighted coordinate does not reach it alone. A second step is needed, and it requires a uniform stream meeting a sharp leading edge at x = 0, so that the boundary conditions contain no fixed length. Try

ψ = √(ν_e U x) f(η), η = Y √(U/(ν_e x))

Since η_x = −η/(2x), the derivatives are

ψ_Y = U f'
ψ_YY = U √(U/(ν_e x)) f''
ψ_YYY = (U²/(ν_e x)) f'''
ψ_xY = −(U/(2x)) η f''
ψ_x = ½ √(ν_e U/x) (f − η f')

The left side becomes

−(U²/(2x)) η f' f'' − (U²/(2x)) (f − η f') f'' = −(U²/(2x)) f f''

and the right side is (U²/x) f'''. Hence

f''' + ½ f f'' = 0

At the wall u = 0 gives f'(0) = 0. There Y = 0 for every x, so Y_x = 0, and v = 0 gives ψ_x = 0, hence f(0) = 0. Far out, u → U gives f'(∞) = 1.

**Q:** One condition is at infinity. How do you get a number?

**A:** Let g obey the same equation with g(0) = g'(0) = 0 and g''(0) = 1, and integrate outward. Then f(η) = a g(aη) is also a solution, because f''' and f f'' both acquire the factor a⁴. Its outer slope is a² g'(∞), which must be 1, so a = g'(∞)^(−1/2). Therefore

f''(0) = a³ = g'(∞)^(−3/2) = 0.3321

A separate solution as a two-point boundary-value problem gives the same 0.332057 to six decimals.

**Q:** I distrust the cancellation. Can you show it in the original variables, with a density that has nothing to do with a neat similarity solution?

**A:** Use units with U = ν_e = ρ_e = 1 and prescribe the temperature, relative to the stream, as

T/T_e = 1 + (2 + 0.5 sin 3x) exp(−(y/3)²)

with ρ = T_e/T and μ = T/T_e. Take u = f'(η) with Y computed from this density, and find v by integrating the mass equation upward from the wall. At x = 1 the original momentum equation is then satisfied to 3×10⁻⁶ of the largest friction term. Keep the same velocities and density but make μ constant, and the mismatch is 0.76 of the largest friction term. The condition on ρμ is doing real work.

**Q:** Then what is the drag on a hot wall? The gas there is more viscous, so I expect more.

**A:** Evaluate the shear stress at Y = 0 with C = 1:

τ_w = μ_e ψ_YY = μ_e U f''(0) √(U/(ν_e x))

The wall temperature is absent. The hot gas is more viscous by the factor μ_w/μ_e, but the layer is stretched, and the velocity gradient in y is smaller by ρ_w/ρ_e. The product of the two factors is 1. This holds at fixed stream conditions and fixed x, and also when the wall temperature varies along the plate.

The momentum balance agrees. The momentum thickness is

∫₀^∞ (ρu/(ρ_e U))(1 − u/U) dy = √(ν_e x/U) ∫₀^∞ f'(1 − f') dη

where ρ dy = ρ_e dY removed the density. Integrating the Blasius equation over η gives f''(0) = ½∫ f f'' dη. Write f'' = −(1 − f')' and integrate by parts; the boundary terms vanish, so

f''(0) = ½ ∫₀^∞ f'(1 − f') dη

The momentum thickness is thus 2f''(0)√(ν_e x/U), whatever the heating.

**Q:** So heating does nothing?

**A:** It changes the height at which each velocity is found. For an ideal gas at uniform pressure ρ_e/ρ = T/T_e, so dy = (T/T_e) dY. In the same gas C = 1 means μ ∝ T. To find y we need the temperature.

Take constant heat capacity c_p, constant Prandtl number Pr = μc_p/k, where k is the thermal conductivity, and a speed low enough to neglect frictional heating:

ρ c_p(u T_x + v T_y) = (k T_y)_y

The convective operator found above applies with g = T. Since k = μc_p/Pr, the right side transforms as friction did:

ψ_Y T_x − ψ_x T_Y = (ν_e/Pr) T_YY

Let the wall be at a uniform T_w from the leading edge on, and set θ(η) = (T − T_e)/(T_w − T_e). The left side gives

−(U/(2x)) η f' θ' − (U/(2x))(f − η f') θ' = −(U/(2x)) f θ'

and the right side gives (U/(x Pr)) θ''. So

θ'' + ½ Pr f θ' = 0, θ(0) = 1, θ(∞) = 0

Now θ''/θ' = −½ Pr f, while the Blasius equation says f'''/f'' = −½ f. Hence θ' is proportional to (f'')^Pr, and

θ(η) = ∫_η^∞ (f'')^Pr ds / ∫₀^∞ (f'')^Pr ds

The real height follows by integrating dy:

y = √(ν_e x/U) [η + (T_w/T_e − 1) ∫₀^η θ ds]

For T_w → T_e the bracket reduces to η, the ordinary Blasius layer. For Pr = 1 we have θ = 1 − f', and the bracket is η + (T_w/T_e − 1)(η − f). A wall colder than the stream makes the second term negative and compresses the layer.

**Q:** Give me a reactor.

**A:** Take GaAs epitaxy in nitrogen carrier gas, with rough values: 100 Torr, U = 3 m/s, T_e = 300 K, T_w = 950 K, x = 50 mm, μ_e = 18 µPa s, molar mass 28 g/mol and Pr = 0.7. Let the duct widen downstream so that the pressure stays uniform. The ideal-gas density is 0.1497 kg/m³, so ν_e = μ_e/ρ_e = 1.203 cm²/s. The Reynolds number and the length scale are

Re = Ux/ν_e = 1247

√(ν_e x/U) = x/√Re = 1.416 mm

The profile, in real height, is

η = 1: u/U = 0.330, T = 761 K, y = 4.0 mm
η = 2: u/U = 0.630, T = 584 K, y = 7.2 mm
η = 3: u/U = 0.846, T = 443 K, y = 9.6 mm
η = 5: u/U = 0.992, T = 317 K, y = 13.0 mm

Define the edge by u = 0.99U, which occurs at η = 4.91. Without heating it lies at 4.91 × 1.416 mm = 6.95 mm. The integral of θ over the whole layer is 1.959, so heating adds at most

1.416 mm × (950/300 − 1) × 1.959 = 6.0 mm

At the 99% edge slightly less of this has accumulated, and the heated edge lies at 12.9 mm, or 1.29×10⁸ angstrom. The wall shear is

τ_w = 18 µPa s × 3 m/s × 0.3321 / 1.416 mm = 9.5×10⁻⁵ Torr

after conversion of the pressure unit, or 7.9×10⁻¹⁴ eV/angstrom³. It is the same for the unheated plate.

**Q:** Viscosity does not rise in proportion to temperature in nitrogen.

**A:** It rises more slowly. Sutherland's law, μ ∝ T^(3/2)/(T + S) with S = 110 K, gives C = 0.69 at the wall. The transformed equations remain usable, with C kept inside the derivatives:

(C f'')' + ½ f f'' = 0, (C θ')' + ½ Pr f θ' = 0

They are now coupled, since C depends on θ. Solved together at the same stream conditions, they give a wall shear 10% below the constant-ρμ value and an edge at 11.5 mm instead of 12.9 mm. The independence of wall temperature is therefore a property of the model, and for this gas with the wall at 950 K it is good to about a tenth. A hotter wall makes the error larger.

**Q:** And the widening duct? Reactors often have a fixed height.

**A:** That assumption matters far more. The layer carries less mass than the same height of outer stream would, and the deficit is the displacement thickness

δ* = ∫₀^∞ (1 − ρu/(ρ_e U)) dy = √(ν_e x/U) ∫₀^∞ (T/T_e − f') dη = 8.4 mm

In a duct of fixed height H = 50 mm the core must speed up in proportion to 1/(H − δ*). Since δ* ∝ √x, x dδ*/dx = δ*/2, and

m = (x/U) dU/dx = ½ δ*/(H − δ*) = ½ × 8.44/(50 − 8.44) = 0.10

The core obeys −p_x = ρ_e U dU/dx. Divided by the local density, this push is U (dU/dx)(T/T_e), so it accelerates hot gas more than cold. Treat U locally as proportional to x^m. The same substitution for ψ now gives

ψ_x = √(ν_e U/x) [½(m+1) f + ½(m−1) η f']
ψ_xY = (U/x) [m f' + ½(m−1) η f'']

The terms in η f' f'' cancel again, and for C = 1

f''' + ½(m+1) f f'' + m(T/T_e − f'²) = 0

The energy equation changes by the same factor, to θ'' + ½ Pr (m+1) f θ' = 0. At the same local core speed, the shear rises by 121%. This is a rough estimate, and for one heated wall it is too high. It takes δ* from the layer without acceleration, although acceleration raises f' and so lowers δ* and m, and it ignores that m grows from zero along the plate. For a core that enters at 3 m/s, following the layer from the leading edge with δ* and the core speed made consistent brings the rise, again compared at the same local core speed, down to about 75%. A layer on the opposite wall would raise m again. A correction comparable with the original answer means that the uniform-pressure result should not be used for the drag in this fixed duct.

**Q:** What about buoyancy, and the material that leaves the gas to form the film?

**A:** Above an upward-facing hot plate, the column of light gas thickens downstream. The pressure near the wall therefore falls with x, with

−p_x = g ∂/∂x ∫_y^∞ (ρ_e − ρ) dy'

where g is the acceleration of gravity. Adding this push, and again treating the profile as locally similar, raises the shear by about 5%. Following the layer from the leading edge, where the push is weaker relative to friction, lowers this to about 4.5%, and with Sutherland's law to about 3.6%.

Growth removes mass through the wall. A film growing at 2000 nm/h, with the GaAs density of 5.3 g/cm³ that follows from a cubic cell edge of 5.65 angstrom, takes up a mass flux j equal to density times growth rate. At the wall ρv = −ρ_e ψ_x = −½ρ_e √(ν_e U/x) f(0), and √(ν_e U/x) = U/√Re, so

f(0) = 2j √Re/(ρ_e U) = 4.7×10⁻⁴

instead of zero. The local estimate of the resulting shear increase is 0.05%. Slip is also small: the mean free path at the wall is about 2000 nm, and multiplied by the wall velocity gradient it gives a slip speed of 2×10⁻⁴ U.

**Q:** A layer 13 mm high at 50 mm from the edge does not look thin to me.

**A:** The ratio is 0.26. The square of that ratio, about 0.07, is a cautious estimate of the diffusion along the plate, which was dropped, relative to diffusion across it. For the heated profiles above, the largest value of the dropped term is only about 0.01 of the largest value of the term kept. The approximation is fair here and worsens toward the leading edge, since the ratio grows as 1/√x.

Hydrogen is less favourable. With half the viscosity and one-fourteenth of the molar mass, the kinematic viscosity is seven times larger and Re falls to 178. The predicted edge lies at 0.68 of the distance from the leading edge, so the thin-layer approximation is no longer sound.

**Q:** Where does that leave a real GaAs reactor?

**A:** Nitrogen and a stream of 3 m/s were chosen to give the layer a fair chance of being thin; hydrogen or a slower stream makes it thicker. If a duct of fixed height confines the flow, the rough estimate above gives a correction comparable with the shear itself. The result suits a stream whose pressure is kept nearly uniform, at a station far enough from the leading edge for the layer to be thin. In the nitrogen example at 50 mm, the real viscosity law lowers the shear by about a tenth and buoyancy raises it by about 4%. The buoyant push falls as 1/√x while friction falls as 1/x, so buoyancy gains weight downstream and must be checked again there. Cold gas lying above hot gas can also overturn into rolls once the heated layer is thick enough, and a steady two-dimensional model cannot show this. The main values of the example are in the numerical output.

Table of computed values

```
Pressure: 100 Torr
Stream speed: 3 m/s
Inlet temperature: 300 K
Wall temperature: 950 K
Distance from leading edge: 50 mm
N2 inlet viscosity: 18 uPa s
N2 molar mass: 28 g/mol
N2 Sutherland constant: 110 K
Prandtl number: 0.7
Inlet density: 0.1497 kg/m3
Inlet kinematic viscosity: 1.203 cm2/s
Reynolds number: 1247
Length sqrt(nu x/U): 1.416 mm
Blasius f''(0): 0.332057
f''(0) by collocation: 0.332057
eta at u = 0.99 U: 4.91
Integral of theta over eta: 1.959
eta 1: u/U 0.3298, T 760.7 K, y 4.04 mm
eta 2: u/U 0.6298, T 583.5 K, y 7.20 mm
eta 3: u/U 0.8460, T 442.9 K, y 9.60 mm
eta 5: u/U 0.9915, T 316.5 K, y 13.04 mm
Layer edge, unheated: 6.952 mm
Layer edge, heated: 12.9 mm
Layer edge, heated: 1.29e+08 angstrom
Wall shear: 9.499e-05 Torr
Wall shear: 7.905e-14 eV/angstrom^3
Momentum residual, wavy density: 3.048e-06
Same, constant viscosity (control): 0.7638
Momentum residual, heated plate: 4.935e-06
Energy residual, heated plate: 4.457e-06
Wall shear / f''(0), wavy density: 1
Wall shear / f''(0), heated plate: 1
Momentum thickness / 2f''(0), wavy: 1
C at wall, Sutherland: 0.6883
Shear change, Sutherland: -10.36 %
Layer edge, Sutherland: 11.5 mm
Momentum residual, Sutherland: 6.277e-06
Shear change, buoyancy: 5.193 %
Displacement thickness: 8.444 mm
Fixed duct height: 50 mm
Duct exponent m: 0.1016
Shear change, fixed duct: 121.4 %
GaAs growth rate: 2000 nm/h
GaAs cell edge: 5.65 angstrom
GaAs density: 5.325 g/cm3
Growth suction f(0): 0.0004654
Shear change, growth: 0.0507 %
Mean free path at wall: 1959 nm
Slip speed / U: 0.0002108
Heated edge / distance, N2: 0.258
Reynolds number, H2: 178.2
Heated edge / distance, H2: 0.6827
```
